**Thermal conductivity of a model liquid from a homogeneous driving force**

The program tests $\kappa=\langle J_x\rangle/(TF)$, where $\kappa$ is the thermal conductivity, $J_x$ the heat current density, $T$ the temperature and $F$ a uniform field with the unit of inverse length. On a free cluster it asserts that the current formula agrees with the rate of change of the energy moment, that the field's power equals current times field, and that the phase-space divergence has its predicted value. For a liquid of 108 Lennard-Jones molecules it asserts that the static response identity holds within 20 %, that slab temperatures in the driven runs are uniform within 10 %, and that block errors lie between 0.4 and 2.2 times the value from the noise formula. It also asserts that the two driven runs agree with each other, and the stronger one with a Green–Kubo integral, within three combined standard errors. The output gives 0.0488 ± 0.0031 W/(m K) at 0.2 nm⁻¹, 0.0395 ± 0.0025 W/(m K) at 0.4 nm⁻¹, and 0.0364 ± 0.0054 W/(m K) from equilibrium fluctuations. The two driven values differ by 2.3 combined standard errors, and the equilibrium run settled at 324 K while the driven runs were held at 300 K, so the agreement is a coarse one. The estimates for internal molecular energy range from a tenth of the computed conductivity to several times its value. The larger one spreads that energy with $\kappa/(nc_V)$, where $n$ is the number density and $c_V$ the heat capacity per molecule at constant volume. The thermal diffusivity $\kappa/(nc_p)$, with the heat capacity at constant pressure, is smaller and would give about half as much.

## Numerical check

```python
"""Thermal conductivity from a homogeneous driving force (Evans).

Result under test:  kappa = <J_x> / (T F)  for weak field F and long time,
where J_x is the heat current density, T the temperature, and the extra force
on molecule i is
  G_i = F [ (e_i - mean e) x_hat + (1/2) sum_j F_ij x_ij - its mean over i ].
e_i: kinetic energy plus half the pair energies; F_ij: force on i from j;
x_ij = x_i - x_j.  Total momentum is zero; all masses are equal.
Independent road: Green-Kubo integral from an undriven Newtonian run.
Internal units: molecule mass, diameter sigma, uncut well depth eps, k_B = 1.
"""
import numpy as np
from scipy import constants as sc

# ---- chosen inputs -------------------------------------------------------
MASS_U, SIGMA_NM, EPS_EV = 150.0, 0.50, 0.028
T_KELVIN, DENSITY_NM3, STEP_FS = 300.0, 6.2, 25.0
FIELDS_NM = (0.2, 0.4)
CHIP_FLUX_W_CM2 = 100.0
ATOMS_PER_MOLECULE = 5
N = 108

mass = MASS_U * sc.atomic_mass
sigma = SIGMA_NM * 1e-9
eps = EPS_EV * sc.e
tau = sigma * np.sqrt(mass / eps)
kappa_unit = sc.k / (sigma * tau)
T = T_KELVIN * sc.k / eps
density = DENSITY_NM3 * SIGMA_NM**3
volume = N / density
box = volume ** (1 / 3)
step = STEP_FS * 1e-15 / tau

# Lennard-Jones energy as a function of s = r^2, made continuous with its
# slope at the cutoff by subtracting a linear function of s.
CUT2 = 2.5**2
SHIFT = 4 * (CUT2**-6 - CUT2**-3)
SLOPE = 4 * (-6 * CUT2**-7 + 3 * CUT2**-4)
assert CUT2 < (box / 2) ** 2


def pair_sums(x, length, columns):
    """Forces, site potential energies, and (1/2) sum_j F_ij,a r_ij,b."""
    d = x[:, :, None] - x[:, None, :]
    d -= length * np.rint(d / length)
    s = np.einsum('aij,aij->ij', d, d)
    np.fill_diagonal(s, 1e9)
    near = s < CUT2
    u = 1 / s
    u3 = u * u * u
    w = near * (24 * u * u3 * (2 * u3 - 1) + 2 * SLOPE)
    force = np.einsum('ij,aij->ai', w, d)
    if columns == 0:
        return force, None, None
    pair = near * (4 * u3 * (u3 - 1) - SHIFT - (s - CUT2) * SLOPE)
    site = 0.5 * pair.sum(axis=1)
    stress = np.stack([0.5 * np.einsum('ij,aij->ai', w * d[b], d)
                       for b in range(columns)], axis=1)
    return force, site, stress


def drive(v, site, column):
    """Driving force per unit field, field along x."""
    push = column.copy()
    push[0] += site + 0.5 * np.einsum('ai,ai->i', v, v)
    push -= push.mean(axis=1)[:, None]
    return push


def current_x(v, site, column):
    """Volume times heat current density along x, at zero momentum."""
    return np.sum(v * drive(v, site, column))


def kick(v, dt, sums, field, twice_kinetic):
    """Momentum update; twice_kinetic=None means no thermostat."""
    force, site, stress = sums
    if field == 0 and twice_kinetic is None:
        return v + dt * force

    def acceleration(w):
        a = force
        if field != 0:
            a = a + field * drive(w, site, stress[:, 0])
        if twice_kinetic is not None:
            a = a - (np.vdot(a, w) / np.vdot(w, w)) * w
        return a

    middle = v + 0.5 * dt * acceleration(v)
    v = v + dt * acceleration(middle)
    if twice_kinetic is not None:
        v = v * np.sqrt(twice_kinetic / np.vdot(v, v))
    return v


def run(x, v, steps, field, twice_kinetic, every=1, observe=None):
    always = 1 if field != 0 else 0
    sums = pair_sums(x, box, always)
    for k in range(1, steps + 1):
        v = kick(v, step / 2, sums, field, twice_kinetic)
        x = x + step * v
        sample = observe is not None and k % every == 0
        sums = pair_sums(x, box, always or (3 if sample else 0))
        v = kick(v, step / 2, sums, field, twice_kinetic)
        if sample:
            observe(x, v, *sums)
    return x, v


rng = np.random.default_rng(7)

# ---- mechanical identities on a free cluster -----------------------------
FREE = 1e9
grid = np.array(np.meshgrid(*[np.arange(3)] * 3)).reshape(3, -1)
xc = 1.15 * grid + 0.05 * rng.standard_normal(grid.shape)
vc = rng.standard_normal(grid.shape)
fc, sitec, stressc = pair_sums(xc, FREE, 1)
colc = stressc[:, 0]
nc = xc.shape[1]

h = 1e-3
divergence = 0.0
for a in range(3):
    for i in range(nc):
        up, down = vc.copy(), vc.copy()
        up[a, i] += h
        down[a, i] -= h
        change = drive(up, sitec, colc) - drive(down, sitec, colc)
        divergence += change[a, i] / (2 * h)
div_expected = (1 - 1 / nc) * vc[0].sum()
assert abs(div_expected) > 1e-2
assert abs(divergence - div_expected) < 1e-7 * (1 + abs(div_expected))

vc -= vc.mean(axis=1)[:, None]


def moment_and_energy(t, field):
    """Energy moment and total energy a short time t along the motion."""
    a = fc + field * drive(vc, sitec, colc)
    x, v = xc + t * vc + 0.5 * t * t * a, vc + t * a
    e = pair_sums(x, FREE, 1)[1] + 0.5 * np.sum(v * v, axis=0)
    return np.array([np.sum(x[0] * e), np.sum(e)])


h = 1e-5
moment_rate = (moment_and_energy(h, 0) - moment_and_energy(-h, 0))[0] / (2 * h)
test_field = 0.3
power = (moment_and_energy(h, test_field)
         - moment_and_energy(-h, test_field))[1] / (2 * h)
current_formula = current_x(vc, sitec, colc)
scale = 1 + abs(moment_rate)
assert abs(moment_rate - current_formula) < 1e-4 * scale
assert abs(power - test_field * moment_rate) < 1e-4 * scale

# ---- prepare the liquid --------------------------------------------------
cells = np.array(np.meshgrid(*[np.arange(3)] * 3)).reshape(3, -1)
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]).T
x = (cells[:, :, None] + basis[:, None, :]).reshape(3, -1) * box / 3
v = rng.standard_normal(x.shape)
v -= v.mean(axis=1)[:, None]
target = (3 * N - 4) * T
x, v = run(x, v, 500, 0, (3 * N - 4) * 2.5)
x, v = run(x, v, 1000, 0, target)

# ---- undriven Newtonian run: Green-Kubo and static response --------------
EVERY = 3
currents, slopes, energies, kin2, force2, virial, places = ([] for _ in range(7))


def watch_equilibrium(x, v, force, site, stress):
    e = site + 0.5 * np.sum(v * v, axis=0)
    currents.append(v @ e + np.einsum('abi,ai->b', stress, v))
    col = stress[:, 0]
    g = drive(v, site, col)
    d = 1e-3
    slopes.append((current_x(v + d * g, site, col)
                   - current_x(v - d * g, site, col)) / (2 * d))
    energies.append(e.sum())
    kin2.append(np.vdot(v, v))
    force2.append(np.vdot(force, force))
    virial.append(np.einsum('aai->', stress))
    places.append(x.copy())


x, v = run(x, v, 8000, 0, None, EVERY, watch_equilibrium)
currents, places = np.array(currents), np.array(places)
T_eq = np.mean(kin2) / (3 * N - 3)
energy_wander = np.ptp(energies) / (0.5 * np.mean(kin2))
assert energy_wander < 0.02

response_slope = np.mean(slopes)
fluctuation_slope = np.mean(currents**2) / T_eq
static_ratio = response_slope / fluctuation_slope
assert abs(static_ratio - 1) < 0.20      # sampling noise of <J^2> is several %

interval = EVERY * step
LAGS = 40


def green_kubo(series, lags):
    n = len(series)
    c = np.array([np.mean(series[:n - k] * series[k:]) for k in range(lags + 1)])
    return interval * (c.sum() - 0.5 * (c[0] + c[-1])) / (volume * T_eq**2)


def block_values(lags):
    return np.array([green_kubo(b[:, a], lags)
                     for b in np.array_split(currents, 5) for a in range(3)])


gk_half = block_values(LAGS // 2).mean()
gk_blocks = block_values(LAGS)
gk = gk_blocks.mean()
gk_error = gk_blocks.std(ddof=1) / np.sqrt(len(gk_blocks))


def mean_square_shift(lag):
    return np.mean(np.sum((places[lag:] - places[:-lag])**2, axis=1))


diffusion = ((mean_square_shift(120) - mean_square_shift(40))
             / (6 * 80 * interval))
final_shift = np.mean(np.sum((places[-1] - places[0])**2, axis=0))
assert final_shift > 1.0                # a crystal would stay near its sites
pressure = (N * T_eq + np.mean(virial) / 3) / volume
omega = np.sqrt(np.mean(force2) / (3 * N * T_eq))

# ---- driven, thermostatted runs ------------------------------------------
results = []
for field_nm, steps in zip(FIELDS_NM, (7000, 4500)):
    field = field_nm * SIGMA_NM
    x, v = run(x, v, 500, field, target)
    flow, potential = [], []
    slab_v2, slab_n = np.zeros(4), np.zeros(4)

    def watch_driven(x, v, force, site, stress):
        flow.append(current_x(v, site, stress[:, 0]) / volume)
        potential.append(site.sum())
        slab = np.floor(4 * x[0] / box).astype(int) % 4
        slab_v2[:] += np.bincount(slab, np.sum(v * v, axis=0), minlength=4)
        slab_n[:] += np.bincount(slab, minlength=4)

    x, v = run(x, v, steps, field, target, 2, watch_driven)
    flow = np.array(flow)
    kappa = flow.mean() / (T * field)
    parts = np.array([b.mean() for b in np.array_split(flow, 10)]) / (T * field)
    error = parts.std(ddof=1) / np.sqrt(10)
    noise = np.sqrt(2 / (abs(kappa) * volume * steps * step)) / field
    slab_T = slab_v2 / slab_n
    slab_dev = np.max(np.abs(slab_T / slab_T.mean() - 1))
    heat_capacity = 1.5 + np.var(potential) / (N * T**2)
    results.append(dict(k=kappa, err=error, noise=noise, slab=slab_dev,
                        flow=flow.mean(), cv=heat_capacity, F=field,
                        time=steps * step))
weak, strong = results

for r in results:
    assert r['k'] > 0
    assert 0.4 < r['err'] / (r['noise'] * r['k']) < 2.2
    assert r['slab'] < 0.10
kappa, kappa_err = strong['k'], strong['err']
field_error = np.hypot(weak['err'], strong['err'])
gk_total_error = np.hypot(gk_error, strong['err'])
assert abs(weak['k'] - strong['k']) < 3 * field_error
assert gk_total_error < 0.30 * kappa     # otherwise the comparison is empty
assert abs(gk - kappa) < 3 * gk_total_error

# ---- sizes for the example -----------------------------------------------
kappa_SI = kappa * kappa_unit
heating = kappa * T * strong['F']**2 / density
heating_meV_ps = heating * EPS_EV * 1e3 / (tau * 1e12)
heating_K_ps = heating / weak['cv'] * (eps / sc.k) / (tau * 1e12)
flux_W_cm2 = strong['flow'] * eps / (sigma**2 * tau) * 1e-4
chip_gradient = CHIP_FLUX_W_CM2 * 1e4 / kappa_SI * 1e-9
chip_field = chip_gradient / T_KELVIN
c_internal = 1.5 + (3 * ATOMS_PER_MOLECULE - 6)
k_diffusive = density * diffusion * c_internal * kappa_unit
k_shared = kappa_SI * c_internal / weak['cv']
quantum = sc.hbar * omega / tau / (sc.k * T_KELVIN)

print(f"molecule mass                     {MASS_U:.0f} u")
print(f"diameter sigma                    {SIGMA_NM:.2f} nm")
print(f"well depth, uncut Lennard-Jones   {EPS_EV*1e3:.0f} meV")
print(f"temperature                       {T_KELVIN:.0f} K")
print(f"number density                    {DENSITY_NM3:.1f} nm^-3")
print(f"molecules                         {N}")
print(f"box edge                          {box*SIGMA_NM:.3f} nm")
print(f"cutoff radius                     {np.sqrt(CUT2)*SIGMA_NM:.2f} nm")
print(f"time step                         {STEP_FS:.0f} fs")
print(f"cluster: moment rate (reduced)    {moment_rate:.5f}")
print(f"cluster: current formula          {current_formula:.5f}")
print(f"cluster: power / field            {power/test_field:.5f}")
print(f"cluster: divergence, P not 0      {divergence:.5f}")
print(f"cluster: divergence formula       {div_expected:.5f}")
print(f"Newtonian run: temperature        {T_eq*eps/sc.k:.1f} K")
print(f"Newtonian run: length             {8000*STEP_FS*1e-3:.0f} ps")
print(f"energy range / kinetic energy     {energy_wander:.1e}")
print(f"static response / fluctuation     {static_ratio:.3f}")
print(f"Green-Kubo to {LAGS//2*EVERY*STEP_FS*1e-3:.1f} ps"
      f"              {gk_half*kappa_unit:.4f} W/(m K)")
print(f"Green-Kubo to {LAGS*EVERY*STEP_FS*1e-3:.1f} ps"
      f"              {gk*kappa_unit:.4f} W/(m K)")
print(f"Green-Kubo standard error         {gk_error*kappa_unit:.4f} W/(m K)")
for f_nm, r in zip(FIELDS_NM, results):
    print(f"F = {f_nm:.1f} nm^-1: averaging time    {r['time']*tau*1e12:.1f} ps")
    print(f"  conductivity                    {r['k']*kappa_unit:.4f} W/(m K)")
    print(f"  standard error from blocks      {r['err']*kappa_unit:.4f} W/(m K)")
    print(f"  error from noise formula        "
          f"{r['noise']*r['k']*kappa_unit:.4f} W/(m K)")
    print(f"  largest slab T deviation        {100*r['slab']:.1f} %")
print(f"equivalent gradient T*F, strong   {T_KELVIN*FIELDS_NM[1]:.0f} K/nm")
print(f"heat flux, strong field           {flux_W_cm2:.3e} W/cm2")
print(f"work per molecule, strong field   {heating_meV_ps:.3f} meV/ps")
print(f"heating if not thermostatted      {heating_K_ps:.2f} K/ps")
print(f"chip heat flux chosen             {CHIP_FLUX_W_CM2:.0f} W/cm2")
print(f"gradient for chip flux            {chip_gradient:.4f} K/nm")
print(f"field for chip flux               {chip_field:.2e} nm^-1")
print(f"strong field / chip field         {FIELDS_NM[1]/chip_field:.0f}")
print(f"model pressure                    {pressure*eps/sigma**3*1e-6:.1f} MPa")
print(f"self-diffusion                    {diffusion*sigma**2/tau*1e4:.2e} cm2/s")
print(f"model heat capacity c_V           {weak['cv']:.2f} k_B/molecule")
print(f"internal heat capacity, classical {c_internal:.1f} k_B/molecule")
print(f"internal part, diffusion only     {k_diffusive:.4f} W/(m K)")
print(f"internal part, from kappa/(n c_V) {k_shared:.4f} W/(m K)")
print(f"hbar*Einstein frequency/(k_B T)   {quantum:.3f}")
print(f"quantum kinetic-energy correction {100*quantum**2/12:.3f} %")
print("finished without a failed check")
```

Running it gives:

```
molecule mass                     150 u
diameter sigma                    0.50 nm
well depth, uncut Lennard-Jones   28 meV
temperature                       300 K
number density                    6.2 nm^-3
molecules                         108
box edge                          2.592 nm
cutoff radius                     1.25 nm
time step                         25 fs
cluster: moment rate (reduced)    -17.36857
cluster: current formula          -17.36857
cluster: power / field            -17.36857
cluster: divergence, P not 0      -2.21984
cluster: divergence formula       -2.21984
Newtonian run: temperature        324.3 K
Newtonian run: length             200 ps
energy range / kinetic energy     2.6e-03
static response / fluctuation     1.083
Green-Kubo to 1.5 ps              0.0372 W/(m K)
Green-Kubo to 3.0 ps              0.0364 W/(m K)
Green-Kubo standard error         0.0054 W/(m K)
F = 0.2 nm^-1: averaging time    175.0 ps
  conductivity                    0.0488 W/(m K)
  standard error from blocks      0.0031 W/(m K)
  error from noise formula        0.0033 W/(m K)
  largest slab T deviation        0.9 %
F = 0.4 nm^-1: averaging time    112.5 ps
  conductivity                    0.0395 W/(m K)
  standard error from blocks      0.0025 W/(m K)
  error from noise formula        0.0019 W/(m K)
  largest slab T deviation        3.1 %
equivalent gradient T*F, strong   120 K/nm
heat flux, strong field           4.742e+05 W/cm2
work per molecule, strong field   1.910 meV/ps
heating if not thermostatted      9.67 K/ps
chip heat flux chosen             100 W/cm2
gradient for chip flux            0.0253 K/nm
field for chip flux               8.43e-05 nm^-1
strong field / chip field         4742
model pressure                    59.0 MPa
self-diffusion                    4.55e-05 cm2/s
model heat capacity c_V           2.29 k_B/molecule
internal heat capacity, classical 10.5 k_B/molecule
internal part, diffusion only     0.0041 W/(m K)
internal part, from kappa/(n c_V) 0.1812 W/(m K)
hbar*Einstein frequency/(k_B T)   0.110
quantum kinetic-energy correction 0.100 %
finished without a failed check
```
